# Two Noncongruent Atomic Environments with the Same Distance and Angle Histograms: a program that tests the result

```python
"""
Result under test: four equal-distance neighbours at azimuths
A = (0,45,135,180) deg and B = (0,45,90,225) deg have identical
central-atom distance and angle histograms but are not congruent.
Symbols: r = centre-neighbour distance, theta = angle at the centre,
q and Q = neighbour and centre charges, alpha = polarizability volume,
K = force constant, sigma = thermal displacement per Cartesian axis.
Also tested: thermal averages, neighbour triples and polarization energy.
"""
from collections import Counter
from itertools import combinations, permutations
import numpy as np
from scipy import constants as const

PHI_A = np.array([0, 45, 135, 180])
PHI_B = np.array([0, 45, 90, 225])
PAIRS = list(combinations(range(4), 2))
r = 0.42                 # nm, rough second-shell Hf-O distance
r_first = 0.21           # nm, rough first-shell Hf-O distance
Q, q = 2.4, -1.2         # elementary charges, rough effective values
alpha = 0.002            # nm^3, rough oxide-ion polarizability volume
K = 500.0                # eV/nm^2, rough force constant
temperature = 300.0      # K
eps_electronic = 4.0     # rough relative permittivity; it already contains the
                         # oxide ions' response, so screening with it while
                         # keeping alpha counts part of that response twice
ke = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm


def positions(phi_deg, radius=r):
    phi = np.radians(phi_deg)
    return radius * np.column_stack((np.cos(phi), np.sin(phi), 0 * phi))


def vector_angle(u, v):
    cosine = np.dot(u, v) / np.linalg.norm(u) / np.linalg.norm(v)
    return np.degrees(np.arccos(np.clip(cosine, -1, 1)))


def joint_histogram(points):
    items = []
    for u, v in combinations(points, 2):
        lengths = sorted((round(np.linalg.norm(u), 6),
                          round(np.linalg.norm(v), 6)))
        items.append((*lengths, round(vector_angle(u, v), 3)))
    return Counter(items)


def circle_angle(a, b):
    d = abs(int(a) - int(b)) % 360
    return min(d, 360 - d)


def angle_list(phi):
    return sorted(circle_angle(a, b) for a, b in combinations(phi, 2))


def neighbour_lists(phi):
    return [tuple(sorted(circle_angle(phi[i], phi[j])
                         for j in range(4) if j != i)) for i in range(4)]


def triple_lists(phi):
    return sorted(tuple(angle_list(t)) for t in combinations(phi, 3))


A, B = positions(PHI_A), positions(PHI_B)

# Equal histograms, from Cartesian vectors and from circle arithmetic.
assert joint_histogram(A) == joint_histogram(B)
for phi, pts in ((PHI_A, A), (PHI_B, B)):
    cart = sorted(vector_angle(u, v) for u, v in combinations(pts, 2))
    assert np.allclose(cart, angle_list(phi), atol=1e-5)
assert angle_list(PHI_A) == angle_list(PHI_B)

# Pair separations and angular power sums.
for phi, pts in ((PHI_A, A), (PHI_B, B)):
    for i, j in PAIRS:
        theta = np.radians(circle_angle(phi[i], phi[j]))
        assert np.isclose(np.linalg.norm(pts[i] - pts[j]),
                          2 * r * np.sin(theta / 2))
powers = {}
for name, phi in (("A", PHI_A), ("B", PHI_B)):
    powers[name] = np.array([abs(np.exp(1j * m * np.radians(phi)).sum())**2
                             for m in range(1, 9)])
    from_angles = [4 + 2 * np.cos(m * np.radians(angle_list(phi))).sum()
                   for m in range(1, 9)]
    assert np.allclose(powers[name], from_angles, atol=1e-10)
assert np.allclose(powers["A"], powers["B"], atol=1e-10)


def gram_mismatch(X, Y):
    GX, GY = X @ X.T / r**2, Y @ Y.T / r**2
    return min(np.max(abs(GX - GY[np.ix_(p, p)]))
               for p in permutations(range(4)))


def best_rmsd(X, Y):
    best = np.inf
    for p in permutations(range(4)):
        Z = Y[list(p)]
        singular = np.linalg.svd(X.T @ Z, compute_uv=False)
        squared = ((X**2).sum() + (Z**2).sum() - 2 * singular.sum()) / 4
        best = min(best, np.sqrt(max(squared, 0.0)))
    return best


# A rotated, reflected and relabelled copy is recognised; B is not.
copy_A = positions(-PHI_A + 17)[[2, 0, 3, 1]]
assert gram_mismatch(A, copy_A) < 1e-12
assert best_rmsd(A, copy_A) < 1e-7
gram_gap, rmsd = gram_mismatch(A, B), best_rmsd(A, B)
assert gram_gap > 0.1 and rmsd > 0.01
assert (45, 45, 180) in neighbour_lists(PHI_B)
assert (45, 45, 180) not in neighbour_lists(PHI_A)
assert triple_lists(PHI_A) != triple_lists(PHI_B)

# Effect of one additional atom.
axial = np.array([[0.0, 0.0, r_first]])
in_plane = positions(np.array([270]), r_first)
assert joint_histogram(np.vstack((A, axial))) == \
    joint_histogram(np.vstack((B, axial)))
assert joint_histogram(np.vstack((A, in_plane))) != \
    joint_histogram(np.vstack((B, in_plane)))

# Thermal averages with independent isotropic displacements of the
# neighbours about a fixed centre; the correlations below depend on this.
kT = const.k * temperature / const.e
sigma = np.sqrt(kT / K)
rng = np.random.default_rng(271)
samples = 60000


def thermal_angles(phi):
    x = positions(phi) + rng.normal(0, sigma, (samples, 4, 3))
    x /= np.linalg.norm(x, axis=2)[:, :, None]
    cosines = np.column_stack([(x[:, i] * x[:, j]).sum(axis=1)
                               for i, j in PAIRS])
    return np.degrees(np.arccos(np.clip(cosines, -1, 1)))


def histogram_statistics(angles):
    means, variances = [], []
    for low in range(0, 180, 5):
        counts = ((angles >= low) & (angles < low + 5)).sum(axis=1)
        means.append(counts.mean())
        variances.append(counts.var() / samples)
    return np.array(means), np.array(variances)


def largest_score(first, second):
    m1, v1 = histogram_statistics(first)
    m2, v2 = histogram_statistics(second)
    used = (m1 + m2) > 2e-3
    return np.max(abs(m1 - m2)[used] / np.sqrt((v1 + v2)[used]))


thermal_A, thermal_B = thermal_angles(PHI_A), thermal_angles(PHI_B)
thermal_control = thermal_angles(np.array([0, 45, 90, 135]))
score = largest_score(thermal_A, thermal_B)
control_score = largest_score(thermal_A, thermal_control)
assert score < 5.0       # five standard errors of the sampled averages
assert control_score > 50.0


def correlation_of_45_pairs(phi, angles):
    columns = [n for n, (i, j) in enumerate(PAIRS)
               if circle_angle(phi[i], phi[j]) == 45]
    return np.corrcoef(angles[:, columns].T)[0, 1]


corr_A = correlation_of_45_pairs(PHI_A, thermal_A)
corr_B = correlation_of_45_pairs(PHI_B, thermal_B)
assert abs(corr_A) < 0.025 and abs(corr_B + 0.5) < 0.025
width = np.degrees(np.sqrt(2) * sigma / r)
col_90 = [n for n, (i, j) in enumerate(PAIRS)
          if circle_angle(PHI_A[i], PHI_A[j]) == 90][0]
sampled_width = thermal_A[:, col_90].std()
assert abs(sampled_width / width - 1) < 0.02


# Polarization: Cartesian fields against radial/tangential components.
def fields(points, centre_charge):
    result = centre_charge * points / r**3
    for i in range(4):
        for j in range(4):
            if i != j:
                d = points[i] - points[j]
                result[i] += q * d / np.linalg.norm(d)**3
    return result


def direct_energy(points, centre_charge):
    return -0.5 * alpha * ke * (fields(points, centre_charge)**2).sum()


def component_sum(phi):
    total = 0.0
    for i in range(4):
        radial = tangential = 0.0
        for j in range(4):
            if i != j:
                delta = np.radians(phi[i] - phi[j])
                s = abs(np.sin(delta / 2))
                radial += 1 / (4 * s)
                tangential += np.sin(delta) / (8 * s**3)
        total += radial**2 + tangential**2
    return total


def mutual_energy(points):
    matrix = np.eye(12) / alpha
    for i in range(4):
        for j in range(4):
            if i != j:
                d = points[i] - points[j]
                length = np.linalg.norm(d)
                n = d / length
                matrix[3*i:3*i+3, 3*j:3*j+3] = \
                    (np.eye(3) - 3 * np.outer(n, n)) / length**3
    assert np.linalg.eigvalsh(matrix).min() > 0
    field = fields(points, Q).ravel()
    return -0.5 * ke * field @ np.linalg.solve(matrix, field)


def pair_coulomb(points):
    return ke * (sum(Q * q / np.linalg.norm(x) for x in points)
                 + sum(q**2 / np.linalg.norm(x - y)
                       for x, y in combinations(points, 2)))


S_A, S_B = component_sum(PHI_A), component_sum(PHI_B)
U_A, U_B = direct_energy(A, Q), direct_energy(B, Q)
gap = U_A - U_B
gap_formula = -alpha * ke * q**2 * (S_A - S_B) / (2 * r**4)
assert np.isclose(gap, gap_formula, rtol=1e-9)
assert np.isclose(gap, direct_energy(A, 0) - direct_energy(B, 0), rtol=1e-9)
assert abs(gap) > 1e-3
assert np.isclose(pair_coulomb(A), pair_coulomb(B), rtol=1e-12)
assert np.isclose(np.linalg.norm(A.sum(axis=0)),
                  np.linalg.norm(B.sum(axis=0)))
mutual_gap = mutual_energy(A) - mutual_energy(B)

# A common prediction has a smallest worst error of half the gap.
trial = np.linspace(min(U_A, U_B), max(U_A, U_B), 10001)
worst = np.maximum(abs(trial - U_A), abs(trial - U_B)).min()
assert np.isclose(worst, abs(gap) / 2, rtol=1e-3)

# Quantum correction to the variance of one harmonic oxygen coordinate.
K_SI = K * const.e / 1e-18
omega = np.sqrt(K_SI / (16 * const.atomic_mass))
ratio = const.hbar * omega / (const.k * temperature)
quantum_factor = (ratio / 2) / np.tanh(ratio / 2)
screened_gap = gap / eps_electronic**2

print("angles A (deg):", angle_list(PHI_A))
print("angles B (deg):", angle_list(PHI_B))
print("angles at the centre between each neighbour and the others, A (deg):")
print(neighbour_lists(PHI_A))
print("angles at the centre between each neighbour and the others, B (deg):")
print(neighbour_lists(PHI_B))
print("neighbour triples A (deg):", triple_lists(PHI_A))
print("neighbour triples B (deg):", triple_lists(PHI_B))
print("power sums A, m=1..4 (1):", [round(float(x), 6) for x in powers["A"][:4]])
print("power sums B, m=1..4 (1):", [round(float(x), 6) for x in powers["B"][:4]])
print(f"smallest maximum Gram mismatch / r^2 = {gram_gap:.4f}")
print(f"input distance r = {r:.3f} nm")
print(f"best superposition rms error = {rmsd:.4f} nm")
print(f"closest O-O at r = {2*r*np.sin(np.pi/8):.4f} nm")
print(f"input first-shell distance = {r_first:.3f} nm")
print(f"closest O-O there = {2*r_first*np.sin(np.pi/8):.4f} nm")
print(f"input temperature = {temperature:.0f} K")
print(f"thermal energy kT = {1000*kT:.2f} meV")
print(f"input force constant = {K:.0f} eV/nm^2")
print(f"classical sigma = {sigma:.5f} nm")
print(f"angle width, formula = {width:.3f} deg")
print(f"angle width, sampled = {sampled_width:.3f} deg")
print(f"thermal samples per set = {samples}")
print(f"largest A-B histogram difference = {score:.2f} standard errors")
print(f"same for control 0,45,90,135 deg = {control_score:.0f} standard errors")
print(f"correlation of two 45-deg angles, A = {corr_A:.3f}")
print(f"correlation of two 45-deg angles, B = {corr_B:.3f}")
print(f"quantum/classical displacement variance = {quantum_factor:.3f}")
print(f"input centre charge = {Q:.1f} e")
print(f"input neighbour charge = {q:.1f} e")
print(f"input polarizability volume = {alpha:.4f} nm^3")
print(f"Coulomb constant ke = {ke:.5f} eV nm")
print(f"field sum S_A = {S_A:.4f}")
print(f"field sum S_B = {S_B:.4f}")
print(f"pair Coulomb energy A = {pair_coulomb(A):.4f} eV")
print(f"pair Coulomb energy B = {pair_coulomb(B):.4f} eV")
print(f"direct polarization energy A = {U_A:.4f} eV")
print(f"direct polarization energy B = {U_B:.4f} eV")
print(f"direct gap A-B = {1000*gap:.2f} meV")
print(f"smallest worst histogram-model error = {1000*abs(gap)/2:.2f} meV")
print(f"gap with mutual induction = {1000*mutual_gap:.2f} meV")
print(f"input electronic permittivity = {eps_electronic:.1f}")
print(f"crudely screened direct gap = {1000*screened_gap:.2f} meV")
print("verified")
```

Printed output:

```
angles A (deg): [45, 45, 90, 135, 135, 180]
angles B (deg): [45, 45, 90, 135, 135, 180]
angles at the centre between each neighbour and the others, A (deg):
[(45, 135, 180), (45, 90, 135), (45, 90, 135), (45, 135, 180)]
angles at the centre between each neighbour and the others, B (deg):
[(45, 90, 135), (45, 45, 180), (45, 90, 135), (135, 135, 180)]
neighbour triples A (deg): [(45, 90, 135), (45, 90, 135), (45, 135, 180), (45, 135, 180)]
neighbour triples B (deg): [(45, 45, 90), (45, 135, 180), (45, 135, 180), (90, 135, 135)]
power sums A, m=1..4 (1): [2.0, 4.0, 2.0, 0.0]
power sums B, m=1..4 (1): [2.0, 4.0, 2.0, 0.0]
smallest maximum Gram mismatch / r^2 = 1.4142
input distance r = 0.420 nm
best superposition rms error = 0.2273 nm
closest O-O at r = 0.3215 nm
input first-shell distance = 0.210 nm
closest O-O there = 0.1607 nm
input temperature = 300 K
thermal energy kT = 25.85 meV
input force constant = 500 eV/nm^2
classical sigma = 0.00719 nm
angle width, formula = 1.387 deg
angle width, sampled = 1.383 deg
thermal samples per set = 60000
largest A-B histogram difference = 1.48 standard errors
same for control 0,45,90,135 deg = 6581 standard errors
correlation of two 45-deg angles, A = -0.004
correlation of two 45-deg angles, B = -0.504
quantum/classical displacement variance = 1.158
input centre charge = 2.4 e
input neighbour charge = -1.2 e
input polarizability volume = 0.0020 nm^3
Coulomb constant ke = 1.43996 eV nm
field sum S_A = 14.1977
field sum S_B = 12.9274
pair Coulomb energy A = -15.2918 eV
pair Coulomb energy B = -15.2918 eV
direct polarization energy A = -0.7055 eV
direct polarization energy B = -0.6209 eV
direct gap A-B = -84.65 meV
smallest worst histogram-model error = 42.33 meV
gap with mutual induction = -40.74 meV
input electronic permittivity = 4.0
crudely screened direct gap = -5.29 meV
verified
```
